\section*{Induced gate noise of a saturated MOSFET}

Thermal agitation in a MOSFET channel makes the local channel potential fluctuate. The gate couples to that potential through the oxide, so its charge fluctuates too, and a noise current flows in the gate lead. This guide derives the spectral density of that current for a long n-channel device. At each stop, cover the lines below it and predict the next step.

\subsection*{1. Premises and conventions}

The coordinate $x$ runs from the source ($x=0$) to the drain ($x=L$). The channel width is $W$ and the oxide capacitance per area is $C_{ox}$. The premises are as follows.

\begin{enumerate}
\item The gradual-channel approximation holds in strong inversion. The inversion charge per unit length is $-WC_{ox}U(x)$, where $U(x)=V_G-V_T-V(x)$, $V(x)$ is the channel potential and the threshold $V_T$ is constant.
\item Current flows by drift with a constant mobility $\mu$.
\item Each slice of channel has the thermal noise of a conductor at the lattice temperature $T$, in the classical limit $hf\ll kT$. Noise sources in different slices are independent.
\item All terminals are held at fixed potentials, so they are shorted for the noise signals. Lead resistances and gate leakage are zero.
\item The result is taken to lowest order in the angular frequency $\omega=2\pi f$.
\item Saturation is the limit in which $U(L)$ falls to zero. A further rise of the drain voltage leaves the channel profile and its length unchanged.
\end{enumerate}

Spectral densities are one-sided, that is, defined for $f>0$. Phasors vary as $e^{j\omega t}$. The channel current $I$ is positive from drain to source, and terminal currents are positive into the device.

\subsection*{2. The steady channel}

Define the conductance of a unit length of channel,
\begin{equation}
g(x)=\mu WC_{ox}U(x).
\label{g}
\end{equation}
Then the steady current is
\begin{equation}
I_D=g\,\frac{dV}{dx}=-\mu WC_{ox}\,U\frac{dU}{dx}.
\label{dc}
\end{equation}
Write $U_0=U(0)$, $U_L=U(L)$ and $\eta=U_L/U_0$. The value $\eta=1$ means $V_{DS}=0$, and $\eta\to0$ means saturation. Because $I_D$ does not depend on $x$, integration of \eqref{dc} along the channel gives
\begin{equation}
I_D=\frac{\mu WC_{ox}}{2L}\left(U_0^2-U_L^2\right)
=\frac{g_{d0}U_0}{2}(1-\eta^2),
\qquad g_{d0}=\frac{\mu WC_{ox}U_0}{L}.
\label{id}
\end{equation}
The quantity $g_{d0}$ is the drain conductance at $V_{DS}=0$, since the uniform channel then has conductance $g/L$.

\textbf{Stop and predict.} Averages along the channel will be needed. How can an average over $x$ become an integral over $U$?

Solve \eqref{dc} for $dx$ and divide by $L$. With $u=U/U_0$ and \eqref{id},
\begin{equation}
\frac{dx}{L}=-\frac{2u\,du}{1-\eta^2}.
\label{measure}
\end{equation}
As $x$ goes from $0$ to $L$, $u$ goes from $1$ to $\eta$. The average of any function $F(u)$ along the channel is therefore
\begin{equation}
\langle F\rangle=\frac1L\int_0^L F\,dx
=\frac{2}{1-\eta^2}\int_\eta^1 u\,F(u)\,du .
\label{avg}
\end{equation}
The mean of $u$ itself is
\begin{equation}
m=\langle u\rangle=\frac{2}{3}\,\frac{1-\eta^3}{1-\eta^2}
=\frac{2}{3}\,\frac{1+\eta+\eta^2}{1+\eta}.
\label{m}
\end{equation}

\subsection*{3. Adding the noise source}

Let $i_n(x)$ be the random current source in the slice at $x$, positive in the direction of $I$. The total current is $I=g(V)\,\partial V/\partial x+i_n$. Let $v(x)$ be the small fluctuation of $V(x)$ and $i(x)$ that of $I$.

\textbf{Stop and predict.} A change of $V$ alters both the gradient and the conductance. What single derivative contains both effects?

To first order in $v$, the product rule gives
\begin{equation}
i=\frac{dg}{dV}\,v\,\frac{dV}{dx}+g\,\frac{dv}{dx}+i_n
=\frac{d(gv)}{dx}+i_n .
\label{lin}
\end{equation}
The second relation is charge conservation. Current in the $+x$ direction is $-I$, and the charge per length fluctuates by $+WC_{ox}v$. Hence
\begin{equation}
\frac{di}{dx}=j\omega WC_{ox}\,v .
\label{cont}
\end{equation}
The currents into the drain and the source are $i(L)$ and $-i(0)$. The terminal currents sum to zero, so the gate current is
\begin{equation}
i_g=-[i(L)-i(0)]=-j\omega WC_{ox}\int_0^L v\,dx=j\omega q_g ,
\label{ig}
\end{equation}
where $q_g=-WC_{ox}\int_0^L v\,dx$ is the fluctuation of the gate charge.

\textbf{Stop and predict.} To what order in $\omega$ must $v$ be known?

Put $\xi=x/L$ and $y=g_{d0}v$. Since $g=g_{d0}Lu$, equations \eqref{lin} and \eqref{cont} become
\begin{equation}
i=\frac{d(uy)}{d\xi}+i_n,\qquad
\frac{di}{d\xi}=j\Omega\,y,\qquad
\Omega=\frac{\omega WLC_{ox}}{g_{d0}} .
\label{scaled}
\end{equation}
Frequency enters through $j\Omega$ alone. For $\eta>0$ the coefficient $u$ stays positive, and the solution can be expanded in powers of $j\Omega$ with real coefficients. The response of $i_g$ to a source at $x$ has the form $j\Omega(h_0+j\Omega h_1+\dots)$ with real $h_0,h_1,\dots$, whose squared modulus is $\Omega^2h_0^2$ plus terms of order $\Omega^4$. The zero-frequency $v$ is therefore enough for the leading term. The limit of small $\Omega$ is taken first, and the saturation limit $\eta\to0$ afterwards.

\subsection*{4. From a local source to the gate charge}

At zeroth order, \eqref{cont} makes $i$ independent of $x$. Call this constant $i_d$. Integrate \eqref{lin} from the source, where $v(0)=0$:
\begin{equation}
g(x)v(x)=i_d\,x-\int_0^x i_n(x')\,dx' .
\label{gv}
\end{equation}
The drain is also held fixed, so $v(L)=0$, which determines the constant:
\begin{equation}
i_d=\frac1L\int_0^L i_n(x')\,dx' .
\label{idn}
\end{equation}
Divide \eqref{gv} by $g$ and insert it into $q_g$:
\begin{equation}
q_g=WC_{ox}\left[\int_0^L\frac{dx}{g(x)}\int_0^x i_n(x')\,dx'
-i_d\int_0^L\frac{x\,dx}{g(x)}\right].
\label{qg1}
\end{equation}

\textbf{Stop and predict.} The goal is a single integral of $i_n(x')$ times a weight. Which operation on the double integral produces it?

Exchange the order of integration. For fixed $x'$, the variable $x$ runs from $x'$ to $L$. Define
\begin{equation}
A(x')=\int_{x'}^L\frac{dx}{g(x)} .
\label{A}
\end{equation}
The double integral is then $\int_0^L i_n(x')A(x')\,dx'$. The same exchange of order shows that
\begin{equation}
\int_0^L A(x')\,dx'=\int_0^L\frac{dx}{g(x)}\int_0^x dx'
=\int_0^L\frac{x\,dx}{g(x)} .
\label{meanA}
\end{equation}
With \eqref{idn}, the second term in \eqref{qg1} therefore subtracts the channel average $\bar A$ of $A$:
\begin{equation}
q_g=WC_{ox}\int_0^L i_n(x')\,[A(x')-\bar A]\,dx' .
\label{qg2}
\end{equation}
The steady equation \eqref{dc} gives $dx/g=dV/I_D=-dU/I_D$, so
\begin{equation}
A(x')=\frac{U(x')-U_L}{I_D}.
\end{equation}
The constant $U_L$ cancels in the difference $A-\bar A$. With $\bar U=mU_0$ as the channel average of $U$,
\begin{equation}
q_g=\frac{WC_{ox}}{I_D}\int_0^L i_n(x)\,[U(x)-\bar U]\,dx .
\label{kernel}
\end{equation}

\textbf{Stop and predict.} What does a noise source do to the gate charge if it has the same value at every $x$?

It does nothing, because the weight $U-\bar U$ averages to zero. A positive source near the source contact, where $U>\bar U$, raises the gate charge. A positive source near the drain lowers it. In saturation \eqref{measure} integrates to $u=\sqrt{1-\xi}$ and $m=2/3$, so the weight changes sign at $\xi=1-4/9=5/9$.

\subsection*{5. From the weight to the spectrum}

A slice of length $\Delta x$ has conductance $g/\Delta x$. With no voltage fluctuation across it, its noise current is $i_n$, and Nyquist's theorem gives this current the density $4kTg/\Delta x$.

\textbf{Stop and predict.} A quantity $X=\int_0^L w(x)\,i_n(x)\,dx$ sums many independent slices. What is its spectral density?

Each slice contributes $w\,i_n\,\Delta x$ to $X$. Independent contributions add in density, so the sum is $\sum w^2(\Delta x)^2\,4kTg/\Delta x$. One factor $\Delta x$ cancels, and for thin slices
\begin{equation}
S_X=4kT\int_0^L w^2(x)\,g(x)\,dx .
\label{sx}
\end{equation}
Apply this rule to \eqref{kernel}:
\begin{equation}
S_{q_g}=4kT\left(\frac{WC_{ox}}{I_D}\right)^2
\int_0^L g(x)\,[U(x)-\bar U]^2\,dx .
\label{sq}
\end{equation}
Now collect the scales. With $g=g_{d0}Lu$ and $U=U_0u$, the integral equals $g_{d0}L^2U_0^2\langle u(u-m)^2\rangle$. Equation \eqref{id} gives $I_D^2=g_{d0}^2U_0^2(1-\eta^2)^2/4$. The factor $U_0^2$ cancels. Since $i_g=j\omega q_g$, multiplication by $\omega^2$ yields
\begin{equation}
S_{i_g}=4kT\,B(\eta)\,\frac{\omega^2(WLC_{ox})^2}{g_{d0}},
\qquad
B(\eta)=\frac{4\,\langle u(u-m)^2\rangle}{(1-\eta^2)^2}.
\label{general}
\end{equation}

\subsection*{6. Evaluating the coefficient}

Expand the square:
\begin{equation}
\langle u(u-m)^2\rangle=\langle u^3\rangle-2m\langle u^2\rangle+m^3 .
\label{moments}
\end{equation}
The last term uses $\langle u\rangle=m$. From \eqref{avg}, the other moments are
\begin{equation}
\langle u^2\rangle=\frac{1+\eta^2}{2},\qquad
\langle u^3\rangle=\frac25\,\frac{1+\eta+\eta^2+\eta^3+\eta^4}{1+\eta}.
\end{equation}
Put the three terms over the common denominator $135(1+\eta)^3$. The numerator is
\begin{equation}
\begin{aligned}
&54(1+\eta+\eta^2+\eta^3+\eta^4)(1+\eta)^2\\
&\quad-90(1+\eta+\eta^2)(1+\eta^2)(1+\eta)^2
+40(1+\eta+\eta^2)^3\\
&=4+12\eta+6\eta^2-44\eta^3+6\eta^4+12\eta^5+4\eta^6 .
\end{aligned}
\label{numerator}
\end{equation}

\textbf{Stop and predict.} The denominator of $B$ contains $(1-\eta)^2$, which vanishes at $V_{DS}=0$. What must the numerator contain if $B$ is to stay finite there?

It must contain the same factor, and it does:
\begin{equation}
4+12\eta+\dots+4\eta^6
=2(1-\eta)^2\left(2+10\eta+21\eta^2+10\eta^3+2\eta^4\right).
\end{equation}
After cancellation,
\begin{equation}
B(\eta)=\frac{8\left(2+10\eta+21\eta^2+10\eta^3+2\eta^4\right)}{135\,(1+\eta)^5}.
\label{B}
\end{equation}

\textbf{Try it.} Find $B$ when $V_{DS}$ is half the overdrive $U_0$. Here $\eta=1/2$, and \eqref{B} gives $B=$ 0.106.

\subsection*{7. The saturation result}

Let $\eta\to0$ in \eqref{B}. The coefficient becomes $B(0)=16/135$, or 0.119, and
\begin{equation}
\boxed{\,S_{i_g}=4kT\,\frac{16}{135}\,\frac{\omega^2(WLC_{ox})^2}{g_{d0}}\,}
\label{sat}
\end{equation}

\textbf{Stop and predict.} The same result can be written with the gate--source capacitance. What is that capacitance in saturation?

The gate charge that balances the inversion layer is $WC_{ox}\int_0^LU\,dx=WLC_{ox}\,mU_0$. In saturation $m=2/3$, and this charge depends on the terminal voltages through $U_0=V_{GS}-V_T$. Differentiation with respect to $V_{GS}$ gives
\begin{equation}
C_{gs}=\frac23\,WLC_{ox}.
\label{cgs}
\end{equation}
Define the gate noise coefficient $\delta$ by
\begin{equation}
S_{i_g}=4kT\,\delta\,\frac{\omega^2C_{gs}^2}{5g_{d0}} .
\label{delta}
\end{equation}
Comparison with \eqref{sat} requires $\delta\,(4/9)/5=16/135$, so $\delta=4/3$.

\subsection*{8. An independent check at zero drain voltage}

At $\eta=1$ the bracket in \eqref{B} equals 45 and $(1+\eta)^5=32$, so $B(1)=1/12$. At $V_{DS}=0$ the device is in equilibrium, and Nyquist's theorem applies to the whole gate terminal: $S_{i_g}=4kT\,\mathrm{Re}\,Y$, where $Y$ is the gate admittance with source and drain grounded.

\textbf{Stop and predict.} Which circuit must give the real part $\omega^2(WLC_{ox})^2/(12g_{d0})$?

It is a uniform resistive line, grounded at both ends and coupled to the gate along its length. Apply a small gate voltage $v_G$ and let $p=v_G-v$. The steady gradient is zero, so $i=-g\,dp/dx$. The inversion charge per length changes by $-WC_{ox}p$, so $di/dx=-j\omega WC_{ox}p$. Together, with $g=g_{d0}L$,
\begin{equation}
\frac{d^2p}{d\xi^2}=j\Omega\,p,\qquad p(0)=p(1)=v_G .
\end{equation}
With $\kappa=\sqrt{j\Omega}$, the solution is
\begin{equation}
p=v_G\,\frac{\cosh[\kappa(\xi-1/2)]}{\cosh(\kappa/2)} .
\end{equation}
The gate current is $j\omega WLC_{ox}\int_0^1p\,d\xi$, hence
\begin{equation}
Y=j\omega WLC_{ox}\,\frac{\tanh(\kappa/2)}{\kappa/2}
=j\omega WLC_{ox}\left(1-\frac{j\Omega}{12}+\dots\right).
\label{Y}
\end{equation}
The leading real part is $\omega WLC_{ox}\,\Omega/12=\omega^2(WLC_{ox})^2/(12g_{d0})$. This agrees with $B(1)=1/12$. At equal $g_{d0}$, $\omega$ and $T$, the saturated device has the larger gate noise density, by the factor $B(0)/B(1)=64/45$.

\subsection*{9. Numerical illustration}

Consider a model silicon nMOSFET with $L=$ 2 $\mu$m, operated in saturation at $f=$ 500 MHz and $T=$ 300 K. The assumed model parameters are a width $W=$ 20 $\mu$m, an oxide capacitance $C_{ox}=$ 0.0017 F/m$^2$, an electron mobility $\mu=$ 500 cm$^2$/(V\,s) and an overdrive $U_0=$ 1 V.

\textbf{Stop and predict.} Which three quantities are needed before \eqref{sat} can be used?

They are the angular frequency, the total oxide capacitance and $g_{d0}$:
\begin{itemize}
\item $\omega=2\pi f=$ 3.14 × 10⁹ s$^{-1}$;
\item $WLC_{ox}=$ 0.0680 pF, which gives $C_{gs}=$ 0.0453 pF;
\item $g_{d0}=\mu WC_{ox}U_0/L=$ 0.850 mA/V.
\end{itemize}
Two premises can be checked first. The ratio $hf/(kT)$ is 8.0 × 10⁻⁵, so the classical limit applies. The expansion parameter is $\Omega=$ 0.251. For the same $\Omega$ at $V_{DS}=0$, the leading term differs from the full real part of \eqref{Y} by 0.064 percent.

Equation \eqref{sat} now gives
\begin{itemize}
\item $S_{i_g}=$ 1.05 × 10⁻²⁵ A$^2$/Hz.
\end{itemize}
In a band of 1 MHz centred on $f$, with the density at the centre used across the band, the rms gate noise current is $\sqrt{S_{i_g}\,\Delta f}=$ 0.325 nA.

\textbf{Last prediction.} Double $L$ and keep $W$, $C_{ox}$, $\mu$, $U_0$, $T$ and $f$ fixed. By what factor does the leading-order density change?

The squared capacitance grows by 4 and $g_{d0}$ falls by 2, so $S_{i_g}$ in \eqref{sat} grows by 8.